**Tangent extrapolation of a transistor threshold with mobility attenuation**

For the linear-regime current I = K u V_D/(1 + θu), a tangent drawn at mid-channel overdrive u gives, after V_D/2 is subtracted from its axis crossing, a threshold that is θu² too low. Here K is the gain factor, V_D the drain voltage and θ the total attenuation coefficient, including the contact resistance. The program asserts this symbolically, and also numerically for several parameter sets, using a channel integral with local mobility and contact voltage drops. It further asserts the secant formula, the recovery of the true threshold and θ from two straight lines, and the changed error for a gate-dependent contact resistance. For θ = 0.1 per volt and u = 2 V the output shows an error of −0.4000 V. With two-dimensional Fermi statistics the error is −0.406 V at 2 V, and about −13 mV at the peak of the slope, each relative to the charge tangent at the same point. The remaining lines size trapping, oxide field, tunnelling, velocity saturation and self-heating from rough inputs.

## Program and output

```python
"""
Result under test: in the linear regime of a field-effect transistor with
    I = K u V_D / (1 + theta u),
the tangent at overdrive u extrapolates to a threshold theta*u^2 too low.
u     : gate voltage minus true threshold minus V_D/2 (mid-channel overdrive), V
V_D   : drain voltage, V          I : drain current, uA
K     : mobility * gate capacitance * width / length, uA/V^2
theta : total attenuation coefficient, 1/V = theta0 (mobility) + K * R (contacts)
R     : sum of source and drain contact resistances, Mohm
The reference current comes from the channel integral with local mobility and
contact voltage drops, solved numerically, not from the formula above.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar


def drain_current(u, v_d, gain, theta0, contact):
    """Current in uA; contact(u) returns the total contact resistance in Mohm."""
    v_gt = u + v_d / 2
    resistance = contact(u)

    def residual(current):
        source_end = v_gt - current * resistance / 2
        drain_end = v_gt - v_d + current * resistance / 2
        integral = quad(lambda v: v / (1 + theta0 * v), drain_end, source_end,
                        epsabs=1e-14, epsrel=1e-12)[0]
        return gain * integral - current

    return brentq(residual, 0.0, gain * v_d * v_gt, xtol=1e-15, rtol=1e-14)


def tangent(u, v_d, gain, theta0, contact, step=1e-3):
    """Current, slope, and tangent intercept on the u axis."""
    current = drain_current(u, v_d, gain, theta0, contact)
    slope = (drain_current(u + step, v_d, gain, theta0, contact)
             - drain_current(u - step, v_d, gain, theta0, contact)) / (2 * step)
    return current, slope, u - current / slope


# ---------- symbolic tangent ----------
us, ts, xs = sp.symbols("u theta x", positive=True)
curve = us / (1 + ts * us)
x_any = sp.Symbol("x_any", real=True)
root = sp.solve(sp.Eq(curve + sp.diff(curve, us) * (x_any - us), 0), x_any)[0]
assert sp.simplify(root + ts * us**2) == 0

# ---------- numerical tangent for several devices ----------
for gain_t, theta0_t, r_t, u_t in [(8, 0.1, 0.0, 2.0), (8, 0.02, 0.01, 2.0),
                                   (20, 0.05, 0.02, 3.0), (5, 0.3, 0.0, 0.7)]:
    found = tangent(u_t, 0.05, gain_t, theta0_t, lambda u: r_t)[2]
    # tolerance covers the second-order effect of the finite drain voltage
    assert abs(found + (theta0_t + gain_t * r_t) * u_t**2) < 2e-4

# ---------- worked device: thin HfS2 channel, HfO2 gate insulator ----------
theta, u0, v_d, v_t = 0.1, 2.0, 0.05, 0.5
t_ox_nm, eps_r = 20.0, 18.0
mu0, width_um, length_um = 10.0, 1.0, 1.0
r_contact = 0.010                                 # Mohm
temperature = 300.0
q, hbar, m_e = const.e, const.hbar, const.m_e
cap_si = const.epsilon_0 * eps_r / (t_ox_nm * 1e-9)
cap = cap_si * 100                                # uF/cm^2
gain = mu0 * cap * width_um / length_um
theta0 = theta - gain * r_contact
assert theta0 > 0


def fixed_contact(u):
    return r_contact


current, slope, shift = tangent(u0, v_d, gain, theta0, fixed_contact)
assert abs(shift + theta * u0**2) < 2e-4
assert abs(current / (gain * u0 * v_d / (1 + theta * u0)) - 1) < 1e-4
mu_current = current * length_um / (width_um * cap * v_d * u0)
mu_slope = slope * length_um / (width_um * cap * v_d)
assert abs(mu_current - mu0 / (1 + theta * u0)) < 1e-3
assert abs(mu_slope - mu0 / (1 + theta * u0)**2) < 1e-3
density = cap_si * u0 / q * 1e-4                  # cm^-2
density_apparent = cap_si * (u0 - shift) / q * 1e-4
assert abs(density_apparent / density - (1 + theta * u0)) < 1e-3

# overdrive counted from the true threshold instead of from mid-channel
shift_from_vt = tangent(u0 - v_d / 2, v_d, gain, theta0, fixed_contact)[2]
assert abs(shift_from_vt + theta * (u0 - v_d / 2)**2) < 2e-4

# secant through two points
ua, ub = 1.5, 2.5
ia = drain_current(ua, v_d, gain, theta0, fixed_contact)
ib = drain_current(ub, v_d, gain, theta0, fixed_contact)
secant_shift = ua - ia * (ub - ua) / (ib - ia)
assert abs(secant_shift + theta * ua * ub) < 2e-4

# cure: current over root of slope, and inverse root of slope
u_grid = np.linspace(0.5, 3.0, 11)
data = np.array([tangent(u, v_d, gain, theta0, fixed_contact)[:2] for u in u_grid])
y_line = np.polyfit(u_grid, data[:, 0] / np.sqrt(data[:, 1]), 1)
y_shift = -y_line[1] / y_line[0]
inverse_line = np.polyfit(u_grid, 1 / np.sqrt(data[:, 1]), 1)
theta_found = inverse_line[0] / inverse_line[1]
assert abs(y_shift) < 1e-3 and abs(theta_found - theta) < 1e-3
assert abs(y_line[0]**2 / (gain * v_d) - 1) < 1e-3

# gate-dependent contact resistance R + b/u
b_contact = 0.010                                 # Mohm V
shift_contact = tangent(u0, v_d, gain, theta0,
                        lambda u: r_contact + b_contact / u)[2]
assert abs(shift_contact + theta * u0**2 / (1 + gain * b_contact)) < 3e-4

# operation at higher temperature: mobility falls as a power of temperature
hot, power = 400.0, 1.5
gain_hot = gain * (temperature / hot)**power
theta_hot = theta0 + gain_hot * r_contact
shift_hot = tangent(u0, v_d, gain_hot, theta0, fixed_contact)[2]
assert abs(shift_hot + theta_hot * u0**2) < 2e-4

# ---------- density of states, statistics, anisotropic mass ----------
mass_light, mass_heavy, valleys = 0.25, 2.5, 3
mass_dos = np.sqrt(mass_light * mass_heavy)
dos = 2 * valleys * mass_dos * m_e / (2 * np.pi * hbar**2)       # 1/(J m^2)
box, energy = 1e-6, 0.05 * q                      # explicit count of plane waves
k = 2 * np.pi / box * np.arange(-400, 401)
kx, ky = np.meshgrid(k, k)
inside = hbar**2 / (2 * m_e) * (kx**2 / mass_light + ky**2 / mass_heavy) < energy
assert abs(2 * valleys * inside.sum() / box**2 / (dos * energy) - 1) < 0.01

inverse_mass = np.zeros((2, 2))
for angle in np.deg2rad([0, 120, 240]):
    c, s = np.cos(angle), np.sin(angle)
    rotation = np.array([[c, -s], [s, c]])
    inverse_mass += rotation @ np.diag([1 / mass_light, 1 / mass_heavy]) @ rotation.T / 3
mean_inverse = (1 / mass_light + 1 / mass_heavy) / 2
assert np.allclose(inverse_mass, mean_inverse * np.eye(2))

v_thermal = const.k * temperature / q
cap_quantum = q**2 * dos * 100                    # uF/cm^2


def fermi_level(y):
    """Fermi level above band edge in V for charge y = q n / C in V."""
    return v_thermal * np.log(np.expm1(y * cap / (cap_quantum * v_thermal)))


def gate_voltage(y):
    return y + fermi_level(y)


def slopes(y, step=1e-4):
    """dy/dV and d[y/(1+theta y)]/dV by finite differences."""
    hi, lo = y + step, y - step
    dv = gate_voltage(hi) - gate_voltage(lo)
    return 2 * step / dv, (hi / (1 + theta * hi) - lo / (1 + theta * lo)) / dv


ef = fermi_level(u0)
occupied = quad(lambda e: 1 / (1 + np.exp((e - ef) / v_thermal)), 0, 1.5,
                epsabs=1e-12)[0] * q * dos * 1e-4
assert abs(occupied / density - 1) < 1e-6


def statistical_thresholds(y):
    charge_slope, current_slope = slopes(y)
    charge = gate_voltage(y) - y / charge_slope
    return charge, gate_voltage(y) - y / (1 + theta * y) / current_slope


charge_slope = slopes(u0)[0]
charge_vt, current_vt = statistical_thresholds(u0)
shift_statistics = current_vt - charge_vt
assert abs(shift_statistics + theta * u0**2 / charge_slope) < 1e-5
peak = minimize_scalar(lambda y: -slopes(y)[1], bounds=(0.05, 2.0),
                       method="bounded", options={"xatol": 1e-6}).x
peak_estimate = np.sqrt(v_thermal / (2 * theta))
assert abs(peak / peak_estimate - 1) < 0.05
peak_charge_vt, peak_current_vt = statistical_thresholds(peak)
peak_shift = peak_current_vt - peak_charge_vt
assert abs(peak_shift + v_thermal / 2) < 0.15 * v_thermal / 2
charge_drift = charge_vt - peak_charge_vt
assert abs(charge_drift - v_thermal * np.log(u0 / peak)) < 0.1 * charge_drift

# ---------- remaining neglected effects ----------
field = u0 / (t_ox_nm * 1e-9)                     # V/m
breakdown = 4.0                                   # MV/cm
barrier, mass_oxide = 2.0, 0.15                   # eV, electron masses
exit_point = min(barrier / field, t_ox_nm * 1e-9)
decay = quad(lambda s: 2 * exit_point * np.sqrt(
    2 * mass_oxide * m_e * q * max(barrier - field * exit_point * s, 0)) / hbar, 0, 1)[0]
decay_closed = (4 * np.sqrt(2 * mass_oxide * m_e) * (barrier * q)**1.5
                / (3 * hbar * q * field))
assert abs(decay / decay_closed - 1) < 1e-5
trapped = 5e11                                    # cm^-2
trap_shift = q * trapped * 1e4 / cap_si
lateral_field = v_d / (length_um * 1e-4)          # V/cm
v_saturation = 1e6                                # cm/s
velocity_ratio = mu0 * lateral_field / v_saturation
thermal_resistance = 2e5                          # K/W
heating_mk = current * 1e-6 * v_d * thermal_resistance * 1e3


def show(label, value, unit="", fmt=".4g"):
    print(f"{label}: {value:{fmt}} {unit}".rstrip())


print("INPUTS (material values rough)")
show("attenuation theta", theta, "1/V")
show("mid-channel overdrive u", u0, "V")
show("drain voltage", v_d, "V")
show("true threshold", v_t, "V")
show("HfO2 thickness", t_ox_nm, "nm")
show("HfO2 relative permittivity", eps_r)
show("low-field mobility", mu0, "cm2/Vs")
show("channel width", width_um, "um")
show("channel length", length_um, "um")
show("total contact resistance", r_contact * 1e3, "kohm")
show("temperature", temperature, "K")
print("RESULTS")
show("gate capacitance", cap, "uF/cm2")
show("gain K", gain, "uA/V2")
show("contact part of theta", gain * r_contact, "1/V", ".4f")
show("mobility part theta0", theta0, "1/V", ".4f")
show("current at tangent point", current, "uA")
show("slope at tangent point", slope, "uA/V")
show("threshold error, numerical", shift, "V", ".4f")
show("threshold error, -theta u^2", -theta * u0**2, "V", ".4f")
show("axis intercept", v_t + v_d / 2 + shift, "V", ".3f")
show("extrapolated threshold", v_t + shift, "V", ".3f")
show("error if 2 V counted from V_T", shift_from_vt, "V", ".4f")
show("secant error, 1.5 V to 2.5 V", secant_shift, "V", ".4f")
show("true carrier density", density, "cm^-2", ".3e")
show("apparent carrier density", density_apparent, "cm^-2", ".3e")
show("apparent mobility from current", mu_current, "cm2/Vs", ".3f")
show("apparent mobility from slope", mu_slope, "cm2/Vs", ".3f")
show("cure: threshold error", y_shift * 1e3, "mV", ".3f")
show("cure: theta recovered", theta_found, "1/V", ".4f")
print("NEGLECTED EFFECTS (rough inputs)")
show("contact term b", b_contact * 1e3, "kohm V")
show("error with contact term b/u", shift_contact, "V", ".3f")
show(f"error at {hot:.0f} K, mobility T^-{power}", shift_hot, "V", ".3f")
show("valley masses, light", mass_light, "m_e")
show("valley masses, heavy", mass_heavy, "m_e")
show("summed conductivity mass", 1 / mean_inverse, "m_e", ".3f")
show("quantum capacitance limit", cap_quantum, "uF/cm2")
show("Fermi level from band edge", ef * 1e3, "meV", ".1f")
show("charge slope dy/dV_G", charge_slope, "", ".4f")
show("error with Fermi statistics", shift_statistics, "V", ".4f")
show("peak-slope overdrive y", peak, "V", ".3f")
show("estimate sqrt(kT/(2 q theta))", peak_estimate, "V", ".3f")
show("attenuation error at peak", peak_shift * 1e3, "mV", ".1f")
show("charge threshold drift, peak to 2 V", charge_drift * 1e3, "mV", ".1f")
show("trapped density", trapped, "cm^-2", ".1e")
show("threshold shift by trapping", trap_shift, "V", ".3f")
show("oxide field", field * 1e-8, "MV/cm", ".2f")
show("rough breakdown field", breakdown, "MV/cm")
show(f"tunnel exponent ({barrier} eV, {mass_oxide} m_e)", decay, "", ".1f")
show("drift / saturation velocity", velocity_ratio, "", ".4f")
show("self-heating at 2e5 K/W", heating_mk, "mK", ".2f")
assert field * 1e-8 < breakdown and decay > 30 and velocity_ratio < 0.05
print("ALL CHECKS PASSED")
```

Output:

```
INPUTS (material values rough)
attenuation theta: 0.1 1/V
mid-channel overdrive u: 2 V
drain voltage: 0.05 V
true threshold: 0.5 V
HfO2 thickness: 20 nm
HfO2 relative permittivity: 18
low-field mobility: 10 cm2/Vs
channel width: 1 um
channel length: 1 um
total contact resistance: 10 kohm
temperature: 300 K
RESULTS
gate capacitance: 0.7969 uF/cm2
gain K: 7.969 uA/V2
contact part of theta: 0.0797 1/V
mobility part theta0: 0.0203 1/V
current at tangent point: 0.6641 uA
slope at tangent point: 0.2767 uA/V
threshold error, numerical: -0.4000 V
threshold error, -theta u^2: -0.4000 V
axis intercept: 0.125 V
extrapolated threshold: 0.100 V
error if 2 V counted from V_T: -0.3901 V
secant error, 1.5 V to 2.5 V: -0.3750 V
true carrier density: 9.947e+12 cm^-2
apparent carrier density: 1.194e+13 cm^-2
apparent mobility from current: 8.333 cm2/Vs
apparent mobility from slope: 6.944 cm2/Vs
cure: threshold error: 0.004 mV
cure: theta recovered: 0.1000 1/V
NEGLECTED EFFECTS (rough inputs)
contact term b: 10 kohm V
error with contact term b/u: -0.370 V
error at 400 K, mobility T^-1.5: -0.288 V
valley masses, light: 0.25 m_e
valley masses, heavy: 2.5 m_e
summed conductivity mass: 0.455 m_e
quantum capacitance limit: 158.7 uF/cm2
Fermi level from band edge: -19.3 meV
charge slope dy/dV_G: 0.9846
error with Fermi statistics: -0.4062 V
peak-slope overdrive y: 0.353 V
estimate sqrt(kT/(2 q theta)): 0.360 V
attenuation error at peak: -13.4 mV
charge threshold drift, peak to 2 V: 44.7 mV
trapped density: 5.0e+11 cm^-2
threshold shift by trapping: 0.101 V
oxide field: 1.00 MV/cm
rough breakdown field: 4 MV/cm
tunnel exponent (2.0 eV, 0.15 m_e): 74.8
drift / saturation velocity: 0.0050
self-heating at 2e5 K/W: 6.64 mK
ALL CHECKS PASSED
```
